# Sinusoidal response of a resonance-modulated ring: zero, sidebands and peaking: verification in Python

```python
"""Small-signal response of a resonance-modulated, single-bus optical ring.

Result under test (input power 1, s = i*Omega):
  H(s) = 4 ge d (s + 2 g0) / { (g^2 + d^2) [ (s + g)^2 + d^2 ] }
H  : change of output power per change of detuning
d  : mean detuning, resonance frequency minus laser frequency
g0 : intrinsic amplitude decay rate; ge : decay rate into the bus; g = g0 + ge
Exact model: dA/dt = (i*detuning(t) - g) A - i sqrt(2 ge),
             output field = 1 - i sqrt(2 ge) A,  stored energy = |A|^2.
All rates may be divided by 2 pi together; the example uses GHz that way.
"""
import numpy as np
from scipy.constants import c, pi
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar


def response(s, d, g0, ge):
    g = g0 + ge
    return 4*ge*d*(s + 2*g0) / ((g*g + d*d) * ((s + g)**2 + d*d))


def energy_response(s, d, g0, ge):
    g = g0 + ge
    return -4*ge*d / ((g*g + d*d) * ((s + g)**2 + d*d))


def peak_frequency(d, g0, ge):
    g, z = g0 + ge, 2*g0
    x = np.sqrt((d*d + (g - z)**2) * (d*d + (g + z)**2)) - z*z
    return np.sqrt(max(x, 0.0))


def bandwidth(d, g0, ge):
    g, z = g0 + ge, 2*g0
    L = g*g + d*d
    B = 2*L*L + z*z*(2*L - 4*g*g)
    return np.sqrt((B + np.sqrt(B*B + 4*z**4*L*L)) / (2*z*z))


def transmission(d, g0, ge):
    return abs(1 - 2*ge/(g0 + ge - 1j*d))**2


def time_domain(w, eps, d, g0, ge):
    """Integrate the full equation; phasors of power (1st, 2nd) and energy."""
    g, kap = g0 + ge, np.sqrt(2*ge)
    period = 2*pi/w
    start = np.ceil(35/g/period)*period
    t = start + period*np.arange(128)/128

    def rhs(time, y):
        return (1j*(d + eps*np.cos(w*time)) - g)*y - 1j*kap

    sol = solve_ivp(rhs, (0, t[-1]), np.array([0j]), t_eval=t,
                    method="DOP853", rtol=1e-11, atol=1e-13)
    A = sol.y[0]
    power = abs(1 - 1j*kap*A)**2
    e1 = np.exp(-1j*w*t)
    return (2*np.mean(power*e1), 2*np.mean(power*e1**2),
            2*np.mean(abs(A)**2*e1))


def sidebands(w, eps, d, g0, ge, N=3):
    """Periodic solution, carrier and 2N sidebands; complex eps adds loss drive."""
    n = np.arange(-N, N + 1)
    size = 2*N + 1
    M = np.diag(1j*w*n + g0 + ge - 1j*d)
    M = M - 0.5j*eps*(np.eye(size, k=1) + np.eye(size, k=-1))
    carrier = (n == 0).astype(complex)
    kap = np.sqrt(2*ge)
    A = np.linalg.solve(M, -1j*kap*carrier)
    out = carrier - 1j*kap*A

    def harmonic(field, m):
        return 2*np.sum(field[m:]*np.conj(field[:size - m]))

    return harmonic(out, 1), harmonic(out, 2), harmonic(A, 1), A


def numeric_response(w, d, g0, ge, loss_ratio=0.0):
    eps = 1e-4*(g0 + ge)
    return sidebands(w, eps*(1 + 1j*loss_ratio), d, g0, ge)[0]/eps


def numeric_bandwidth(h, low, high):
    ref = abs(h(0.0))
    return brentq(lambda w: abs(h(w)/ref)**2 - 0.5, low, high)


def round_trip_response(w, d, g0, ge, T):
    """Ring with finite round-trip time T, index modulated along its length."""
    sig, k = np.exp(-ge*T), np.sqrt(1 - np.exp(-2*ge*T))
    E = np.exp(-g0*T + 1j*d*T)
    c0 = -1j*k/(1 - sig*E)
    out0 = sig - 1j*k*E*c0

    def side(v):
        window = (1 - np.exp(-1j*v*T))/(1j*v)
        return k*E*window*c0/(1 - sig*E*np.exp(-1j*v*T))

    return np.conj(out0)*side(w) + out0*np.conj(side(-w))


def dB(ratio):
    return 20*np.log10(abs(ratio))


# ---- Tests in units where the total amplitude decay rate is 1 ----
cases = [(1.5, 0.5, 0.5, 1.7), (-0.8, 0.3, 0.7, 0.6), (0.6, 0.7, 0.3, 2.5)]
worst = 0.0
for d, g0, ge, w in cases:
    eps = 2e-3
    p1, _, u1 = time_domain(w, eps, d, g0, ge)
    H, Hu = response(1j*w, d, g0, ge), energy_response(1j*w, d, g0, ge)
    worst = max(worst, abs(p1/eps/H - 1), abs(u1/eps/Hu - 1))
    h = 1e-4
    slope = (transmission(d + h, g0, ge) - transmission(d - h, g0, ge))/(2*h)
    assert abs(slope/response(0, d, g0, ge) - 1) < 1e-6
    bw = numeric_bandwidth(lambda v: numeric_response(v, d, g0, ge), 0.01, 200)
    assert abs(bw/bandwidth(d, g0, ge) - 1) < 1e-5
assert worst < 1e-4   # second-order terms of the finite drive remain

for d, g0, ge in [(1.5, 0.5, 0.5), (0.8, 0.3, 0.7), (2.0, 0.7, 0.3)]:
    best = minimize_scalar(lambda v: -abs(numeric_response(v, d, g0, ge)),
                           bounds=(0.01, 8), method="bounded",
                           options={"xatol": 1e-9})
    assert abs(best.x/peak_frequency(d, g0, ge) - 1) < 1e-4

# strongly overcoupled ring: peaking even at very small detuning
assert abs(numeric_response(0.3, 0.05, 0.2, 0.8)) > \
    abs(numeric_response(0.0, 0.05, 0.2, 0.8))

# ---- Example: silicon depletion-mode microring, rough typical inputs ----
lam, radius, n_g = 1550e-9, 7.5e-6, 3.9
loss_dB_cm, K, shift_pm_V, det = 60.0, 0.07, 30.0, 20.0
T_rt = 2*pi*radius*n_g/c
alpha = loss_dB_cm*100*np.log(10)/10
GHz = 2*pi*1e9
g0 = alpha*c/n_g/2/GHz
ge = -np.log(1 - K)/(2*T_rt)/GHz
g = g0 + ge
Q = c/lam/1e9/(2*g)
nm_to_GHz = c/lam**2*1e-9/1e9
eps_V = shift_pm_V*1e-3*nm_to_GHz

H0 = response(0, det, g0, ge)
f_pk, f_3 = peak_frequency(det, g0, ge), bandwidth(det, g0, ge)
pk = dB(response(1j*f_pk, det, g0, ge)/H0)
zero_dB = dB(1 + 1j*f_pk/(2*g0))
pole_dB = dB(energy_response(1j*f_pk, det, g0, ge)
             / energy_response(0, det, g0, ge))


def stored(v):
    return sidebands(v, 1e-4*g, det, g0, ge)[2]


f_energy = numeric_bandwidth(stored, 0.1, 2000)
f_energy_pk = np.sqrt(det**2 - g**2)
energy_best = minimize_scalar(lambda v: -abs(stored(v)), bounds=(0.1, 100),
                              method="bounded", options={"xatol": 1e-8})
assert abs(energy_best.x/f_energy_pk - 1) < 1e-3
energy_pk = dB(stored(f_energy_pk)/stored(0.0))

z = 2*g0
threshold = np.sqrt(-z*z + z*np.sqrt(z*z + 4*g*g) - g*g)
for factor, sign in [(0.98, -1), (1.02, 1)]:
    dd = factor*threshold
    rise = abs(numeric_response(0.5, dd, g0, ge)) \
        - abs(numeric_response(0.0, dd, g0, ge))
    assert sign*rise > 0

A = sidebands(det, 1e-4*g, det, g0, ge)[3]
side_ratio = abs(A[4]/A[2])
assert abs(side_ratio/np.sqrt(1 + 4*det**2/g**2) - 1) < 1e-5

# finite round-trip time: must converge to the single-mode result
T = T_rt*GHz
grid = np.array([1.0, 10.0, 30.0, 70.0])


def trip_error(Tx):
    return max(abs(round_trip_response(v, det, g0, ge, Tx)
                   / response(1j*v, det, g0, ge) - 1) for v in grid)


err_full, err_short = trip_error(T), trip_error(T/100)
assert err_short < 0.005 and err_short < 0.02*err_full
f_3_trip = numeric_bandwidth(
    lambda v: round_trip_response(max(v, 1e-3), det, g0, ge, T), 1, 400)

# drive of 1 V amplitude at the peak frequency
p1, p2, _, _ = sidebands(f_pk, eps_V, det, g0, ge, N=12)
q1, q2, _ = time_domain(f_pk, eps_V, det, g0, ge)
assert abs(p1/q1 - 1) < 1e-6 and abs(p2/q2 - 1) < 1e-5
compression = abs(p1/eps_V/response(1j*f_pk, det, g0, ge)) - 1

# junction low-pass
R_tot, C_j = 100.0, 25e-15
f_RC = 1/(2*pi*R_tot*C_j)/1e9


def with_RC(v):
    return response(1j*v, det, g0, ge)/(1 + 1j*v/f_RC)


f_3_RC = numeric_bandwidth(with_RC, 1, 2000)
fine = np.linspace(0, 150, 15001)
pk_RC = dB(np.max(abs(with_RC(fine)))/H0)

# free-carrier loss change that accompanies the index change
dn, dalpha = 4e-4, 150.0
loss_ratio = dalpha*lam/(4*pi*dn)


def with_loss(v):
    return numeric_response(v, det, g0, ge, loss_ratio)


slope_loss = abs(with_loss(0.0))/H0 - 1
f_3_loss = numeric_bandwidth(with_loss, 1, 2000)

# temperature, self-heating, two-photon absorption
dlam_dT, R_th, P_in = 0.075, 5.0, 0.1
drift = dlam_dT*nm_to_GHz
det_hot = det - drift
pk_hot = dB(response(1j*peak_frequency(det_hot, g0, ge), det_hot, g0, ge)
            / response(0, det_hot, g0, ge))
T0 = transmission(det, g0, ge)
heat_K = P_in*(1 - T0)*R_th
U = 2*ge*P_in*1e-3/((g*g + det*det)*GHz)
P_circ = U/T_rt
beta, area = 7e-12, 1e-13
tpa_ratio = beta*P_circ/area/alpha

print(f"Inputs (rough): wavelength {lam*1e9:.0f} nm, radius {radius*1e6:.1f} um")
print(f"Group index {n_g:.1f}, loss {loss_dB_cm:.0f} dB/cm, coupling {K*100:.0f} %")
print(f"Resonance shift {shift_pm_V:.0f} pm/V = {eps_V:.2f} GHz/V")
print(f"Round-trip time {T_rt*1e12:.3f} ps")
print(f"g0/2pi {g0:.2f} GHz, ge/2pi {ge:.2f} GHz, g/2pi {g:.2f} GHz")
print(f"Full linewidth {2*g:.1f} GHz, loaded Q {Q:.0f}")
print(f"Detuning {det:.1f} GHz = {det/nm_to_GHz:.3f} nm")
print(f"Static transmission {T0:.3f}")
print(f"Low-frequency slope {H0*1e3:.2f} x 1e-3 per GHz")
print(f"Low-frequency linear response to 1 V amplitude {H0*eps_V:.4f}")
print(f"Zero at 2 g0/2pi = {z:.2f} GHz")
print(f"Peaking threshold detuning {threshold:.2f} GHz")
print(f"Peak frequency {f_pk:.2f} GHz, peak height {pk:.2f} dB")
print(f"At peak: zero gives {zero_dB:.2f} dB, poles give {pole_dB:.2f} dB")
print(f"3 dB bandwidth {f_3:.1f} GHz")
print(f"Stored energy: peak {f_energy_pk:.2f} GHz, height {energy_pk:.3f} dB")
print(f"Stored energy: 3 dB bandwidth {f_energy:.1f} GHz")
print(f"Upper/lower sideband amplitude in ring at f = detuning {side_ratio:.2f}")
print("Detuning GHz | slope 1e-3/GHz | peak GHz | peak dB | bandwidth GHz")
for dd in (5.0, 10.0, 20.0, 30.0):
    fp, h0 = peak_frequency(dd, g0, ge), response(0, dd, g0, ge)
    height = dB(response(1j*fp, dd, g0, ge)/h0)
    print(f"{dd:6.1f} {h0*1e3:8.2f} {fp:8.2f} {height:8.2f} "
          f"{bandwidth(dd, g0, ge):8.1f}")
print("Neglected effects (rough inputs):")
print(f"RC: {R_tot:.0f} ohm, {C_j*1e15:.0f} fF, corner {f_RC:.1f} GHz")
print(f"With RC: bandwidth {f_3_RC:.1f} GHz, peak height {pk_RC:.2f} dB")
print(f"Index change {dn:.1e} with loss change {dalpha/100:.1f} per cm")
print(f"Loss-rate/detuning modulation ratio {loss_ratio:.4f}")
print(f"With loss modulation: slope {slope_loss*100:+.1f} %, "
      f"bandwidth {f_3_loss:.1f} GHz")
print(f"With finite round-trip time: bandwidth {f_3_trip:.1f} GHz")
print(f"Largest complex response error, 1 to 70 GHz: {err_full*100:.1f} %")
print(f"Same error for a 100 times shorter round trip: {err_short*100:.3f} %")
print(f"1 V amplitude at peak, shift linear in V: 2nd/1st harmonic {abs(p2/p1)*100:.1f} %")
print(f"1 V amplitude at peak, shift linear in V: change of fundamental {compression*100:+.2f} %")
print(f"Thermal shift {dlam_dT:.3f} nm/K = {drift:.2f} GHz/K")
print(f"1 K warmer: detuning {det_hot:.2f} GHz, peak height {pk_hot:.2f} dB")
print(f"1 K warmer: bandwidth {bandwidth(det_hot, g0, ge):.1f} GHz")
print(f"Input power {P_in:.1f} mW, thermal resistance {R_th:.0f} K/mW")
print(f"Self-heating at fixed detuning {heat_K:.3f} K, shift {heat_K*drift:.2f} GHz")
print(f"Circulating power {P_circ*1e3:.3f} mW")
print(f"Two-photon coefficient {beta:.1e} m/W, mode area {area*1e12:.1f} um2")
print(f"Two-photon loss / linear loss {tpa_ratio:.1e}")
print(f"Largest time-domain test deviation {worst:.1e}")
print("all good")
```

It prints:

```
Inputs (rough): wavelength 1550 nm, radius 7.5 um
Group index 3.9, loss 60 dB/cm, coupling 7 %
Resonance shift 30 pm/V = 3.74 GHz/V
Round-trip time 0.613 ps
g0/2pi 8.45 GHz, ge/2pi 9.42 GHz, g/2pi 17.87 GHz
Full linewidth 35.7 GHz, loaded Q 5411
Detuning 20.0 GHz = 0.160 nm
Static transmission 0.557
Low-frequency slope 24.61 x 1e-3 per GHz
Low-frequency linear response to 1 V amplitude 0.0921
Zero at 2 g0/2pi = 16.90 GHz
Peaking threshold detuning 7.95 GHz
Peak frequency 22.75 GHz, peak height 3.17 dB
At peak: zero gives 4.49 dB, poles give -1.32 dB
3 dB bandwidth 62.6 GHz
Stored energy: peak 8.98 GHz, height 0.055 dB
Stored energy: 3 dB bandwidth 28.4 GHz
Upper/lower sideband amplitude in ring at f = detuning 2.45
Detuning GHz | slope 1e-3/GHz | peak GHz | peak dB | bandwidth GHz
   5.0    26.85     0.00     0.00     22.0
  10.0    36.21     8.82     0.15     31.2
  20.0    24.61    22.75     3.17     62.6
  30.0    12.85    33.06     7.06    108.2
Neglected effects (rough inputs):
RC: 100 ohm, 25 fF, corner 63.7 GHz
With RC: bandwidth 49.7 GHz, peak height 2.68 dB
Index change 4.0e-04 with loss change 1.5 per cm
Loss-rate/detuning modulation ratio 0.0463
With loss modulation: slope -5.7 %, bandwidth 65.9 GHz
With finite round-trip time: bandwidth 62.6 GHz
Largest complex response error, 1 to 70 GHz: 0.2 %
Same error for a 100 times shorter round trip: 0.000 %
1 V amplitude at peak, shift linear in V: 2nd/1st harmonic 4.5 %
1 V amplitude at peak, shift linear in V: change of fundamental -0.69 %
Thermal shift 0.075 nm/K = 9.36 GHz/K
1 K warmer: detuning 10.64 GHz, peak height 0.25 dB
1 K warmer: bandwidth 32.7 GHz
Input power 0.1 mW, thermal resistance 5 K/mW
Self-heating at fixed detuning 0.221 K, shift 2.07 GHz
Circulating power 0.680 mW
Two-photon coefficient 7.0e-12 m/W, mode area 0.1 um2
Two-photon loss / linear loss 3.4e-05
Largest time-domain test deviation 1.3e-06
all good
```
